**Image-force lowering and its dependence on permittivity**

The program examines the lowering $\Delta=[q^3N\psi/(8\pi^2\varepsilon^3)]^{1/4}$ in volts, where $q$ is the elementary charge, $N$ the ionised dopant density, $\psi$ the band bending and $\varepsilon$ the permittivity. It asserts that a finite-difference solution for a charge near a metal plane reproduces the image energy to within 0.1 %. It integrates Poisson's equation with mobile carriers, for shallow dopants and for deep boron acceptors, and asserts that the surface field and the lowering at the numerically located barrier top agree with the corrected formulas. By changing both permittivities, the static one alone or the image one alone, it finds powers of −0.7483, −0.2495 and −0.4990, and asserts that they lie within 0.004 of −3/4, −1/4 and −1/2. Further assertions cover the small-depth limit of the tunnelling exponent and the convergence of the silicon profile. At $10^{16}\ \mathrm{cm^{-3}}$, 1 V and 300 K the formula gives 26.16 meV for silicon and 44.87 meV for diamond, a ratio of 1.715. The numerical ratio is 1.713 for shallow dopants and 1.676 when the boron acceptors in diamond are treated as deep.

## Program and output

```python
"""Image-force lowering of a metal-semiconductor barrier.

Result under test, for ionised dopant density N, band bending psi (V)
and permittivity eps:
    lowering = [q^3 N psi / (8 pi^2 eps^3)]^(1/4)   (V)
so that at equal N and psi it scales as eps^(-3/4).
Symbols: q elementary charge, F surface field, W depletion width,
x_m distance of the barrier top from the metal, f0 ionised fraction of
the dopants in the neutral bulk, Vt = kT/q. Energies are in volts.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, dblquad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar, brentq

q, eps0, hbar = const.e, const.epsilon_0, const.hbar
N = 1e22                  # m^-3
psi = 1.0                 # V
T = 300.0                 # K
Vt = const.k * T / q
eps_r = {"Si": 11.7, "diamond": 5.7}
breakdown = {"Si": 0.3e8, "diamond": 5e8}    # V/m, rough
band_density = {"Si": 3e25, "diamond": 2e25}  # m^-3 at 300 K, rough
boron_depth = 0.37        # V, rough
boron_degeneracy = 4
tunnel_mass = 0.3 * const.m_e                # rough, used for both


# ---- image energy from a numerical solution of the plane problem ----
def green_at_source(k, metal, n=800):
    """Solve g'' - k^2 g = -delta(z-1) on 0..2; return g(1)."""
    h = 2.0 / n
    bands = np.zeros((3, n + 1))
    bands[0, 1:] = 1.0
    bands[1, :] = -(2 + (k * h)**2)
    bands[2, :-1] = 1.0
    bands[1, -1] -= 2 * h * k      # open boundary far from the metal
    bands[2, -2] = 2.0
    if metal:
        bands[1, 0], bands[0, 1] = 1.0, 0.0
    else:
        bands[1, 0] -= 2 * h * k   # open boundary: no metal
        bands[0, 1] = 2.0
    source = np.zeros(n + 1)
    source[n // 2] = -h
    return solve_banded((1, 1), bands, source)[n // 2]


nodes, weights = np.polynomial.legendre.leggauss(30)
k_nodes, k_weights = 5 * (nodes + 1), 5 * weights
induced = np.array([green_at_source(k, True) - green_at_source(k, False)
                    for k in k_nodes])
# half of charge times induced potential, in units q^2/(eps x)
image_numeric = 0.5 * np.sum(k_weights * k_nodes * induced) / (2 * np.pi)
image_formula = -1 / (16 * np.pi)
assert abs(image_numeric / image_formula - 1) < 1e-3


# ---- closed formulas ----
def surface_field(eps, bending):
    return np.sqrt(2 * q * N * bending / eps)


def lowering_formula(eps, bending):
    return (q**3 * N * bending / (8 * np.pi**2 * eps**3))**0.25


def top_position(eps, field):
    return np.sqrt(q / (16 * np.pi * eps * field))


def edge_loss(f0, thermal):
    return thermal * (np.log(1 / f0) + f0)


# ---- Poisson equation with mobile carriers and partial ionisation ----
def bending_profile(eps, f0=1.0, thermal=Vt, start=1e-3, rtol=1e-10):
    neutral_ratio = (1 - f0) / f0

    def slope(s, y):
        boltzmann = np.exp(-y[0] / thermal)
        charge = q * N * (1 / (1 + neutral_ratio * boltzmann)
                          - f0 * boltzmann)
        return [y[1], charge / eps]

    def reached(s, y):
        return y[0] - psi
    reached.terminal = True
    first = start * thermal
    growth = np.sqrt(q * N * f0 * (2 - f0) / (eps * thermal))
    run = solve_ivp(slope, (0, 1e-4), [first, first * growth],
                    method="DOP853", rtol=rtol, atol=[1e-13, 1e-4],
                    events=reached, dense_output=True)
    assert len(run.t_events[0]) == 1
    return run.sol, run.t_events[0][0], run.y_events[0][0][1]


def numeric_lowering(profile, eps_image):
    solution, metal_at, field = profile

    def drop(x):
        return (psi - solution(metal_at - x)[0]
                + q / (16 * np.pi * eps_image * x))
    best = minimize_scalar(drop, bounds=(0.3e-9, 30e-9), method="bounded",
                           options={"xatol": 1e-14})
    return best.fun, best.x


def bulk_ionised_fraction(temperature):
    thermal = const.k * temperature / q
    mass_action = (band_density["diamond"] * (temperature / 300)**1.5
                   / boron_degeneracy * np.exp(-boron_depth / thermal))
    return brentq(lambda f: f * f * N - (1 - f) * mass_action,
                  1e-12, 1 - 1e-12, xtol=1e-15)


eps = {name: value * eps0 for name, value in eps_r.items()}
shallow = {name: bending_profile(eps[name]) for name in eps}
low_num, top_num = {}, {}
for name in eps:
    low_num[name], top_num[name] = numeric_lowering(shallow[name], eps[name])


def check_profile(e, f0, thermal, profile, lowering):
    usable = psi - edge_loss(f0, thermal)
    field = surface_field(e, usable)
    assert abs(profile[2] / field - 1) < 1e-5
    width = e * field / (q * N)
    expected = lowering_formula(e, usable) * (
        1 - top_position(e, field) / (4 * width))
    assert abs(lowering / expected - 1) < 2e-4


for name in eps:
    check_profile(eps[name], 1.0, Vt, shallow[name], low_num[name])
    simple_top = top_position(eps[name], surface_field(eps[name], psi))
    assert abs(top_num[name] / simple_top - 1) < 0.03

# boron in diamond: deep acceptors, at two temperatures
deep = {}
for temperature in (300.0, 500.0):
    thermal = const.k * temperature / q
    f0 = bulk_ionised_fraction(temperature)
    profile = bending_profile(eps["diamond"], f0, thermal)
    value = numeric_lowering(profile, eps["diamond"])[0]
    check_profile(eps["diamond"], f0, thermal, profile, value)
    deep[temperature] = (f0, edge_loss(f0, thermal), value)

# ---- exponents measured on the numerical profiles ----
log_eps = np.log(eps["diamond"] / eps["Si"])
ratio_both = low_num["diamond"] / low_num["Si"]
ratio_static = numeric_lowering(shallow["diamond"], eps["Si"])[0] / low_num["Si"]
ratio_image = numeric_lowering(shallow["Si"], eps["diamond"])[0] / low_num["Si"]
power_both = np.log(ratio_both) / log_eps
power_static = np.log(ratio_static) / log_eps
power_image = np.log(ratio_image) / log_eps
assert abs(power_both + 0.75) < 0.004
assert abs(power_static + 0.25) < 0.004
assert abs(power_image + 0.50) < 0.004
assert abs(ratio_both - 1.7) < 0.05

# ---- convergence of the numerical profile ----
finer = bending_profile(eps["Si"], start=1e-4, rtol=1e-12)
shift = abs(numeric_lowering(finer, eps["Si"])[0] - low_num["Si"])
assert shift < 1e-6


# ---- tunnelling near the rounded top (WKB with smooth transmission) ----
angle_nodes, angle_weights = np.polynomial.legendre.leggauss(80)
angles = angle_nodes * np.pi / 2


def tunnel_exponent(depth, field, strength):
    """Twice the WKB action over hbar at 'depth' volts below the top."""
    level = 2 * np.sqrt(field * strength) + np.atleast_1d(depth)
    spread = np.sqrt(np.maximum(level**2 - 4 * field * strength, 0))
    middle, half = level / (2 * field), spread / (2 * field)
    x = middle[:, None] + half[:, None] * np.sin(angles)
    integrand = (half[:, None] * np.cos(angles))**2 / np.sqrt(x)
    total = integrand @ (angle_weights * np.pi / 2)
    return 2 * np.sqrt(2 * tunnel_mass * q * field) * total / hbar


def tunnelling_gain(e):
    field = surface_field(e, psi)
    strength = q / (16 * np.pi * e)
    curvature = 2 * strength / top_position(e, field)**3
    quantum = hbar * np.sqrt(q * curvature / tunnel_mass) / q
    small = 1e-4
    parabola = 2 * np.pi * small / quantum
    assert abs(tunnel_exponent(small, field, strength)[0] / parabola - 1) < 0.01
    below = np.linspace(0, 12 * Vt, 2401)
    above = np.linspace(-25 * Vt, 0, 2401)
    through = np.exp(below / Vt) / (
        1 + np.exp(tunnel_exponent(below, field, strength)))
    over = np.exp(above / Vt) / (1 + np.exp(2 * np.pi * above / quantum))
    factor = (trapezoid(through, below) + trapezoid(over, above)) / Vt
    return Vt * np.log(factor)


# ---- field fluctuations from dopants deeper than one mean spacing ----
# (images in the metal only; screening by the neutral bulk is left out)
spacing = N**(-1 / 3)


def field_fluctuation(e):
    width = e * surface_field(e, psi) / (q * N)
    variance = dblquad(
        lambda r, d: 2 * np.pi * r * d * d / (d * d + r * r)**3,
        1, width / spacing, 0, np.inf)[0]
    return q / (2 * np.pi * e * spacing**2) * np.sqrt(variance)


# ---- printed numbers ----
print(f"Dopant density: {N*1e-6:.1e} cm^-3")
print(f"Band bending: {psi:.2f} V")
print(f"Temperature: {T:.0f} K; kT/q: {Vt*1e3:.2f} mV")
print(f"Image energy, numeric/formula: {image_numeric/image_formula:.5f}")
for name in eps:
    e = eps[name]
    field = surface_field(e, psi)
    width = e * field / (q * N)
    x_m = top_position(e, field)
    low = lowering_formula(e, psi)
    gain = tunnelling_gain(e)
    print(f"--- {name}, relative permittivity {eps_r[name]:.1f}")
    print(f"Surface field: {field*1e-8:.4f} MV/cm")
    print(f"Depletion width: {width*1e9:.1f} nm")
    print(f"Barrier top at: {x_m*1e9:.2f} nm")
    print(f"Lowering, formula: {low*1e3:.2f} meV")
    print(f"Lowering, numeric, shallow dopants: {low_num[name]*1e3:.2f} meV")
    print(f"Classical current factor exp(lowering/kT): {np.exp(low/Vt):.2f}")
    print(f"Loss from falling field: {100*x_m/(4*width):.2f} %")
    print(f"Rough tunnelling gain, no reflection at metal: {gain*1e3:.2f} meV")
    print(f"Field fluctuation/field, dopants beyond one spacing: {100*field_fluctuation(e)/field:.1f} %")
    print(f"Rough breakdown field: {breakdown[name]*1e-8:.1f} MV/cm")
    print(f"Field/breakdown field: {field/breakdown[name]:.3f}")
    print(f"Doping/band density of states: {N/band_density[name]:.1e}")
print("--- comparison, diamond/Si")
r = eps_r["Si"] / eps_r["diamond"]
print(f"Permittivity ratio Si/diamond: {r:.3f}")
print(f"Ratio of lowerings, formula: {r**0.75:.3f}")
print(f"Part from image force: {r**0.5:.3f}")
print(f"Part from surface field: {r**0.25:.3f}")
print(f"Ratio, numeric, shallow dopants: {ratio_both:.3f}")
print(f"Power, both permittivities: {power_both:.4f}")
print(f"Power, static only: {power_static:.4f}")
print(f"Power, image only: {power_image:.4f}")
print("--- boron in diamond, deep acceptors")
print(f"Acceptor depth: {boron_depth:.2f} eV")
for temperature, (f0, loss, value) in deep.items():
    print(f"{temperature:.0f} K: bulk ionised fraction {f0:.4f}")
    print(f"{temperature:.0f} K: bending lost at edge {loss:.4f} V")
    print(f"{temperature:.0f} K: lowering {value*1e3:.2f} meV")
print(f"Ratio to Si at 300 K, numeric: {deep[300.0][2]/low_num['Si']:.3f}")
print(f"Mean dopant spacing: {spacing*1e9:.1f} nm")
print(f"Tunnelling mass: {tunnel_mass/const.m_e:.2f} electron masses")
print(f"Convergence shift of Si lowering: {shift*1e3:.1e} meV")
print("success")
```

It prints:

```
Dopant density: 1.0e+16 cm^-3
Band bending: 1.00 V
Temperature: 300 K; kT/q: 25.85 mV
Image energy, numeric/formula: 1.00000
--- Si, relative permittivity 11.7
Surface field: 0.0556 MV/cm
Depletion width: 359.6 nm
Barrier top at: 2.35 nm
Lowering, formula: 26.16 meV
Lowering, numeric, shallow dopants: 25.95 meV
Classical current factor exp(lowering/kT): 2.75
Loss from falling field: 0.16 %
Rough tunnelling gain, no reflection at metal: 1.45 meV
Field fluctuation/field, dopants beyond one spacing: 2.4 %
Rough breakdown field: 0.3 MV/cm
Field/breakdown field: 0.185
Doping/band density of states: 3.3e-04
--- diamond, relative permittivity 5.7
Surface field: 0.0797 MV/cm
Depletion width: 251.0 nm
Barrier top at: 2.82 nm
Lowering, formula: 44.87 meV
Lowering, numeric, shallow dopants: 44.45 meV
Classical current factor exp(lowering/kT): 5.67
Loss from falling field: 0.28 %
Rough tunnelling gain, no reflection at metal: 1.94 meV
Field fluctuation/field, dopants beyond one spacing: 3.3 %
Rough breakdown field: 5.0 MV/cm
Field/breakdown field: 0.016
Doping/band density of states: 5.0e-04
--- comparison, diamond/Si
Permittivity ratio Si/diamond: 2.053
Ratio of lowerings, formula: 1.715
Part from image force: 1.433
Part from surface field: 1.197
Ratio, numeric, shallow dopants: 1.713
Power, both permittivities: -0.7483
Power, static only: -0.2495
Power, image only: -0.4990
--- boron in diamond, deep acceptors
Acceptor depth: 0.37 eV
300 K: bulk ionised fraction 0.0173
300 K: bending lost at edge 0.1053 V
300 K: lowering 43.50 meV
500 K: bulk ionised fraction 0.3587
500 K: bending lost at edge 0.0596 V
500 K: lowering 44.05 meV
Ratio to Si at 300 K, numeric: 1.676
Mean dopant spacing: 46.4 nm
Tunnelling mass: 0.30 electron masses
Convergence shift of Si lowering: 4.2e-08 meV
success
```
